# Statistical error of a truncated Green-Kubo heat conductivity: a program that tests the result

```python
"""
Result under test: for a stationary zero-mean Gaussian heat flux J, the
Green-Kubo integral I(t) = integral_0^t C_est(s) ds from one record of length T
has relative standard error 2*sqrt(t/T) when tau << t << T.
C_est(s): time-averaged autocorrelation, divided by the usable length T-s.
tau: correlation time; t: cut of the integral; T: record length.
For C = exp(-|s|/tau) the relative variance is (4t - 3 tau)/T; for random
telegraph flux with the same C it is (4t - 9 tau)/T.
Finite records replace 4t/T by -4 ln(1 - t/T).
Tests use tau = 1; the example uses ps, nm, K and W/(m K).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft, irfft, next_fast_len
from scipy.integrate import cumulative_trapezoid, trapezoid, quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.signal import lfilter

dt = 0.1


def origin_term(t, T):
    return -4.0 * np.log(1.0 - t / T)


# ---- Exact variance of the discrete quadratic form J.A.J: 2 tr(A K A K) ----
def exact_relative_variance(corr, t, T):
    n = int(round(T / dt))
    cut = int(round(t / dt))
    covariance = toeplitz(corr(np.arange(n) * dt))
    column = np.zeros(n)
    lags = np.arange(cut + 1)
    column[:cut + 1] = dt / (2.0 * (n - lags))
    column[cut] *= 0.5          # trapezoid end weight
    # the zero-lag entry occurs once, so dt/(2n) is already its end weight
    product = toeplitz(column) @ covariance
    return 2.0 * np.sum(product * product.T) / np.trace(product) ** 2


T_exact = 200.0
correlations = {
    "exponential": lambda s: np.exp(-s),
    "oscillating": lambda s: np.exp(-s) * np.cos(2.0 * s),
}
print("Exact traces, T = %.0f tau" % T_exact)
for name, corr in correlations.items():
    v10, v20 = [exact_relative_variance(corr, t, T_exact) for t in (10., 20.)]
    slope = origin_term(20., T_exact) - origin_term(10., T_exact)
    # neglected record-edge terms are of relative order tau/T, about 1 %
    assert abs((v20 - v10) / slope - 1) < 0.03
    if name == "exponential":
        for t, v in ((10., v10), (20., v20)):
            assert abs(v / (origin_term(t, T_exact) - 3 / T_exact) - 1) < 0.02
    for t, v in ((10., v10), (20., v20)):
        print("%s C, t = %.0f tau: exact error %.4f, 2sqrt(t/T) %.4f"
              % (name, t, np.sqrt(v), 2 * np.sqrt(t / T_exact)))

# ---- Simulated records: Gaussian and telegraph flux with the same C ----
rng = np.random.default_rng(20)
T_sim = 400.0
n_sim = int(round(T_sim / dt))
decay = np.exp(-dt)


def gaussian_records(count):
    noise = rng.standard_normal((count, n_sim))
    noise[:, 1:] *= np.sqrt(1 - decay ** 2)
    return lfilter([1.0], [1.0, -decay], noise, axis=1)


def telegraph_records(count):
    draws = rng.random((count, n_sim))
    steps = np.where(draws < 0.5 * (1 - decay), -1.0, 1.0)
    steps[:, 0] = np.where(draws[:, 0] < 0.5, -1.0, 1.0)
    return np.cumprod(steps, axis=1)


def green_kubo(records, cuts):
    last = int(round(max(cuts) / dt))
    size = next_fast_len(n_sim + last + 1, real=True)
    power = np.abs(rfft(records, size, axis=1)) ** 2
    acf = irfft(power, size, axis=1)[:, :last + 1]
    acf = acf / (n_sim - np.arange(last + 1))
    running = cumulative_trapezoid(acf, dx=dt, axis=1, initial=0)
    return running[:, [int(round(t / dt)) for t in cuts]]


batches, batch_size = 16, 500
print("Simulation: %d records per process, T = %.0f tau"
      % (batches * batch_size, T_sim))
for name, maker, offset in (("Gaussian", gaussian_records, 3.0),
                            ("telegraph", telegraph_records, 9.0)):
    values = np.vstack([green_kubo(maker(batch_size), (10., 20.))
                        for _ in range(batches)])
    assert np.all(np.abs(values.mean(axis=0) - 1) < 0.025)
    for column, t in enumerate((10., 20.)):
        measured = values[:, column].var(ddof=1)
        predicted = origin_term(t, T_sim) - offset / T_sim
        # sampling error of a variance from 8000 records is about 2 %
        assert abs(measured / predicted - 1) < 0.08
        print("%s, t = %.0f tau: T*rel.variance/tau = %.2f, predicted %.2f"
              % (name, t, measured * T_sim, predicted * T_sim))
    if name == "Gaussian":
        step = values[:, 1] - values[:, 0]
        walk = origin_term(20., T_sim) - origin_term(10., T_sim) - 6 / T_sim
        assert abs(step.var(ddof=1) / walk - 1) < 0.08
        link = np.corrcoef(values[:, 0], step)[0, 1]
        assert abs(link) < 0.15
        print("Gaussian, I(20 tau)-I(10 tau): T*variance/tau = %.2f, "
              "predicted %.2f" % (step.var(ddof=1) * T_sim, walk * T_sim))
        print("Correlation of that step with I(10 tau): %.3f" % link)

# ---- Example: rough regime of crystalline silicon at 1000 K ----
kappa, temperature = 30.0, 1000.0       # W/(m K), K
tau, cut, length = 10.0, 100.0, 40000.0  # ps
volume, atom_density = 100.0, 50.0      # nm^3, atoms per nm^3
debye_temperature = 645.0               # K, rough
target = 0.05
flux_rms = np.sqrt(kappa * const.k * temperature ** 2
                   / (volume * 1e-27 * tau * 1e-12))
one_axis = 2 * np.sqrt(cut / length)
three_axes = one_axis / np.sqrt(3)
needed = 4 * cut / (3 * target ** 2)
print("Example inputs: kappa = %.0f W/(m K), temperature = %.0f K"
      % (kappa, temperature))
print("tau = %.0f ps, cut t = %.0f ps, record T = %.0f ns"
      % (tau, cut, length / 1000))
print("Cell volume = %.0f nm^3, atom density = %.0f nm^-3, atoms = %.0f"
      % (volume, atom_density, volume * atom_density))
print("rms flux of one component = %.3g W/m^2" % flux_rms)
print("Error, one axis = %.2f %% = %.2f W/(m K)"
      % (100 * one_axis, kappa * one_axis))
print("Error, three axes = %.2f %% = %.2f W/(m K)"
      % (100 * three_axes, kappa * three_axes))
print("Record for %.0f %% with three axes = %.1f ns"
      % (100 * target, needed / 1000))


# ---- Noise for a mixture of relaxation rates, by a frequency integral ----
def scaled_variance(rates, weights, t):
    """T times relative variance (ps), relative to the full integral."""
    omega = np.arange(0.0, 6.0, 1e-4)
    spectrum = np.zeros_like(omega)
    for rate, weight in zip(rates, weights):
        spectrum += 2 * weight * rate ** 2 / (rate ** 2 + omega ** 2)
    window = 2 * t * np.sinc(omega * t / np.pi)
    return trapezoid((spectrum * window) ** 2, omega) / (2 * np.pi)


single = scaled_variance([1 / tau], [1.0], cut)
assert abs(single / (4 * cut - 3 * tau) - 1) < 2e-3
print("Error with finite tau, one axis = %.2f %%"
      % (100 * np.sqrt(single / length)))
print("Error with finite record only, one axis = %.2f %%"
      % (100 * np.sqrt(origin_term(cut, length))))
print("Truncation bias, single exponential = %.4f %%"
      % (100 * np.exp(-cut / tau)))

# Isotropic phonons, rate ~ q^2: equal conductivity per interval of q
q_min = 2 * np.pi / volume ** (1 / 3)
q_max = (6 * np.pi ** 2 * atom_density / 2) ** (1 / 3)  # two atoms per cell
x_min = q_min / q_max
nodes, node_weights = np.polynomial.legendre.leggauss(60)
x = x_min + (1 - x_min) * (nodes + 1) / 2
weights = node_weights / 2
rates = x ** 2 / (tau * np.sum(weights * x ** 2))  # mean rate is 1/tau
assert abs(np.sum(weights * rates) * tau - 1) < 1e-10


def tail(t):
    return np.sum(weights * np.exp(-rates * t))


slowest = tau * np.sum(weights * x ** 2) / x_min ** 2
late_cut = brentq(lambda t: tail(t) - 0.01, 10.0, 5000.0)
broad = scaled_variance(rates, weights, cut)
broad_late = scaled_variance(rates, weights, late_cut)
print("Slow-phonon model, continuum of waves from q_min: q_min = %.3f nm^-1, q_max = %.2f nm^-1"
      % (q_min, q_max))
print("Slowest relaxation time in the cell = %.0f ps" % slowest)
print("Truncation bias at the chosen cut = %.1f %%" % (100 * tail(cut)))
print("Its one-axis error at the chosen cut = %.2f %%"
      % (100 * np.sqrt(broad / length)))
print("Cut that leaves 1 %% of the integral in this continuum = %.0f ps" % late_cut)
print("One-axis error there: 2sqrt(t/T) = %.1f %%, frequency integral %.1f %%"
      % (200 * np.sqrt(late_cut / length), 100 * np.sqrt(broad_late / length)))
print("Continuum estimate of the bulk conductivity below q_min = %.1f %%"
      % (100 * x_min))

# Quantum heat capacity relative to the classical value
y = debye_temperature / temperature
heat_ratio = 3 / y ** 3 * quad(
    lambda z: z ** 4 * np.exp(z) / np.expm1(z) ** 2, 0, y)[0]
print("Debye temperature (rough) = %.0f K; heat-capacity deficit = %.1f %%"
      % (debye_temperature, 100 * (1 - heat_ratio)))

# Telegraph-like contributions: fourth-cumulant part of the variance
modes = 3 * volume * atom_density
print("Variance reduction for equal telegraph sources, not phonons: one source %.1f %%, %.0f sources %.4f %%"
      % (100 * 6 * tau / (4 * cut), modes, 100 * 6 * tau / (4 * cut * modes)))
print("verified")
```

Running it gives:

```
Exact traces, T = 200 tau
exponential C, t = 10 tau: exact error 0.4343, 2sqrt(t/T) 0.4472
exponential C, t = 20 tau: exact error 0.6347, 2sqrt(t/T) 0.6325
oscillating C, t = 10 tau: exact error 0.4748, 2sqrt(t/T) 0.4472
oscillating C, t = 20 tau: exact error 0.6660, 2sqrt(t/T) 0.6325
Simulation: 8000 records per process, T = 400 tau
Gaussian, t = 10 tau: T*rel.variance/tau = 38.09, predicted 37.51
Gaussian, t = 20 tau: T*rel.variance/tau = 80.29, predicted 79.07
Gaussian, I(20 tau)-I(10 tau): T*variance/tau = 35.63, predicted 35.56
Correlation of that step with I(10 tau): 0.089
telegraph, t = 10 tau: T*rel.variance/tau = 31.56, predicted 31.51
telegraph, t = 20 tau: T*rel.variance/tau = 72.79, predicted 73.07
Example inputs: kappa = 30 W/(m K), temperature = 1000 K
tau = 10 ps, cut t = 100 ps, record T = 40 ns
Cell volume = 100 nm^3, atom density = 50 nm^-3, atoms = 5000
rms flux of one component = 2.04e+10 W/m^2
Error, one axis = 10.00 % = 3.00 W/(m K)
Error, three axes = 5.77 % = 1.73 W/(m K)
Record for 5 % with three axes = 53.3 ns
Error with finite tau, one axis = 9.62 %
Error with finite record only, one axis = 10.01 %
Truncation bias, single exponential = 0.0045 %
Slow-phonon model, continuum of waves from q_min: q_min = 1.354 nm^-1, q_max = 11.40 nm^-1
Slowest relaxation time in the cell = 268 ps
Truncation bias at the chosen cut = 7.6 %
Its one-axis error at the chosen cut = 8.80 %
Cut that leaves 1 % of the integral in this continuum = 367 ps
One-axis error there: 2sqrt(t/T) = 19.1 %, frequency integral 18.4 %
Continuum estimate of the bulk conductivity below q_min = 11.9 %
Debye temperature (rough) = 645 K; heat-capacity deficit = 2.0 %
Variance reduction for equal telegraph sources, not phonons: one source 15.0 %, 15000 sources 0.0010 %
verified
```
